# How many active traps does a small transistor contain?: a program that tests the result

```python
# RESULT UNDER TEST: a gate of area A = W*L with active-trap density n holds
# N = n*A traps on average; 20 nm x 50 nm with 1e11 cm^-2 gives N = 1.
# Independent traps give Poisson counts; correlated traps keep the same mean.
# One charge q at electrical depth x in a dielectric of SiO2-equivalent
# thickness t shifts the threshold by q*(t-x)/(eps*A), in magnitude.
# All device parameters are rough typical values for a small Si transistor.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(12345)
NM2_PER_CM2 = 1e14

width_nm, length_nm = 20.0, 50.0
density_cm2 = 1e11
thickness_nm = 1.2
depth_nm = 0.3
eps_rel = 3.9
stress_field = 7.0          # MV/cm, rough
breakdown_field = 10.0      # MV/cm, rough value for SiO2
activation_eV = 0.08        # apparent value, rough
hot_C, cool_C = 125.0, 25.0
density_spread = 0.3        # relative device-to-device standard deviation
population = 10**6

area_cm2 = width_nm * length_nm / NM2_PER_CM2
mean_traps = density_cm2 * area_cm2


def poisson(k, mean):
    return math.exp(-mean) * mean**k / math.factorial(k)


def simulate_counts(w, l, paired=False, cells=500):
    """Scatter traps over a patch; count those under separated gates."""
    size_x, size_y = 2 * w * cells, 2 * l * cells
    total = int(round(density_cm2 / NM2_PER_CM2 * size_x * size_y))
    if paired:
        total //= 2
    x = rng.random(total) * size_x
    y = rng.random(total) * size_y
    if paired:
        angle = 2 * np.pi * rng.random(total)
        x = np.concatenate([x, (x + 5 * np.cos(angle)) % size_x])
        y = np.concatenate([y, (y + 5 * np.sin(angle)) % size_y])
    inside = (x % (2 * w) < w) & (y % (2 * l) < l)
    ix = np.floor(x[inside] / (2 * w)).astype(int) % cells
    iy = np.floor(y[inside] / (2 * l)).astype(int) % cells
    return np.bincount(ix * cells + iy, minlength=cells**2)


# Mean and distribution; statistical error of the mean is about 0.002.
counts = simulate_counts(width_nm, length_nm)
assert abs(counts.mean() - mean_traps) < 0.01
assert abs(counts.var() - mean_traps) < 0.02
for k in range(5):
    assert abs(np.mean(counts == k) - poisson(k, mean_traps)) < 0.006

# Pairs 5 nm apart: same mean, but more empty devices.
paired_counts = simulate_counts(width_nm, length_nm, paired=True)
paired_empty = np.mean(paired_counts == 0)
assert abs(paired_counts.mean() - mean_traps) < 0.015
assert paired_empty > poisson(0, mean_traps) + 0.05

# Relative spread 1/sqrt(N), tested on a gate of four times the area.
larger = simulate_counts(2 * width_nm, 2 * length_nm)
assert abs(larger.std() / larger.mean() - 1 / math.sqrt(4 * mean_traps)) < 0.005
large_area_cm2 = 1000.0 * 1000.0 / NM2_PER_CM2
large_mean = density_cm2 * large_area_cm2

# Threshold step per trap.
eps = eps_rel * const.epsilon_0
sheet_charge = const.e / (area_cm2 * 1e-4)       # C/m^2


def step_mV(x_nm):
    return 1e3 * sheet_charge * (thickness_nm - x_nm) * 1e-9 / eps


def step_from_poisson_equation(x_nm, intervals=120):
    """Grounded-plate solution; gate voltage that restores silicon field."""
    h = thickness_nm * 1e-9 / intervals
    node = int(round(x_nm / thickness_nm * intervals))
    m = intervals - 1
    matrix = 2 * np.eye(m) - np.eye(m, k=1) - np.eye(m, k=-1)
    source = np.zeros(m)
    source[node - 1] = sheet_charge * h / eps
    potential = np.linalg.solve(matrix, source)
    return 1e3 * potential[0] / h * thickness_nm * 1e-9


for x_test in (0.01, depth_nm, 0.9):
    assert math.isclose(step_from_poisson_equation(x_test), step_mV(x_test),
                        rel_tol=1e-8)
step = step_mV(0.0)


# Extreme count in a large population.
def count_tail(k):
    return 1 - math.fsum(poisson(j, mean_traps) for j in range(k))


extreme = 1
while population * count_tail(extreme + 1) >= 1:
    extreme += 1
tail_integral = quad(lambda u: u**(extreme - 1) * math.exp(-u)
                     / math.factorial(extreme - 1), 0, mean_traps,
                     epsabs=1e-15)[0]
assert math.isclose(count_tail(extreme), tail_integral, rel_tol=1e-6)


# Exponentially distributed steps with the same mean.
def shift_tail(y):
    total = 0.0
    for k in range(1, 60):
        fewer = math.fsum(y**j / math.factorial(j) for j in range(k))
        total += poisson(k, mean_traps) * math.exp(-y) * fewer
    return total


sample_size = 2 * 10**6
trap_numbers = rng.poisson(mean_traps, sample_size)
owners = np.repeat(np.arange(sample_size), trap_numbers)
shifts = np.bincount(owners, weights=rng.exponential(size=owners.size),
                     minlength=sample_size)
for y in (1.0, 3.0, float(extreme)):
    expected = shift_tail(y)
    error = math.sqrt(expected * (1 - expected) / sample_size)
    assert abs(np.mean(shifts >= y) - expected) < 5 * error

# Device-to-device spread of density, with gamma-distributed means.
shape = 1 / density_spread**2
scale = mean_traps * density_spread**2
spread_empty = (1 + mean_traps * density_spread**2)**(-shape)
mixed_empty = quad(lambda m: math.exp(-m) * m**(shape - 1)
                   * math.exp(-m / scale) / (math.gamma(shape) * scale**shape),
                   0, 10 * mean_traps)[0]
assert math.isclose(spread_empty, mixed_empty, rel_tol=1e-6)

# Other neglected effects.
bigger_mean = (density_cm2 * (width_nm + 1) * (length_nm + 1) / NM2_PER_CM2)
k_eV = const.k / const.e
hot_K, cool_K = hot_C + const.zero_Celsius, cool_C + const.zero_Celsius
cool_factor = math.exp(-activation_eV / k_eV * (1 / cool_K - 1 / hot_K))
trap_field = const.e * density_cm2 * 1e4 / eps / 1e8      # MV/cm

print(f"Gate width, length: {width_nm:.0f}, {length_nm:.0f} nm")
print(f"Active trap density: {density_cm2:.1e} cm^-2")
print(f"Gate area: {area_cm2:.1e} cm^2")
print(f"Mean traps per device: {mean_traps:.3f}")
print(f"Simulated mean, independent traps: {counts.mean():.3f}")
print(f"Simulated variance, independent traps: {counts.var():.3f}")
print(f"Simulated mean, traps in 5 nm pairs: {paired_counts.mean():.3f}")
print(f"Empty fraction, traps in 5 nm pairs: {paired_empty:.3f}")
for k in range(4):
    print(f"Poisson probability of {k} traps: {poisson(k, mean_traps):.4f}")
print(f"Probability of 2 or more traps: {count_tail(2):.4f}")
print(f"Relative spread, small device: {100/math.sqrt(mean_traps):.0f} %")
print(f"Mean traps, 1 x 1 micrometre device: {large_mean:.0f}")
print(f"Relative spread, that device: {100/math.sqrt(large_mean):.1f} %")
print(f"SiO2-equivalent thickness: {thickness_nm:.1f} nm")
print(f"Relative permittivity of SiO2: {eps_rel:.1f}")
print(f"Shift per interface trap: {step:.2f} mV")
print(f"Mean shift per device: {mean_traps*step:.2f} mV")
print(f"Shift per trap at depth {depth_nm:.1f} nm: {step_mV(depth_nm):.2f} mV")
print(f"Population considered: {population} devices")
print(f"Extreme trap count in population: {extreme}")
print(f"Expected devices with at least that count: "
      f"{population*count_tail(extreme):.2f}")
print(f"Shift at extreme count, equal steps: {extreme*step:.1f} mV")
print(f"Expected devices beyond that shift, exponential steps: "
      f"{population*shift_tail(extreme):.0f}")
print(f"Mean traps if both sides are 1 nm longer: {bigger_mean:.3f}")
print(f"Assumed relative density spread: {100*density_spread:.0f} %")
print(f"Empty fraction with that spread: {spread_empty:.4f}")
print(f"Stress temperature, cooler temperature: {hot_C:.0f}, {cool_C:.0f} C")
print(f"Apparent activation energy: {activation_eV:.2f} eV")
print(f"Mean traps at cooler temperature: {mean_traps*cool_factor:.2f}")
print(f"Stress field: {stress_field:.1f} MV/cm")
print(f"Rough breakdown field: {breakdown_field:.0f} MV/cm")
print(f"Stress field / breakdown field: {stress_field/breakdown_field:.2f}")
print(f"Mean field of trapped charge: {trap_field:.4f} MV/cm")
print(f"Trap field / stress field: {100*trap_field/stress_field:.2f} %")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Gate width, length: 20, 50 nm
Active trap density: 1.0e+11 cm^-2
Gate area: 1.0e-11 cm^2
Mean traps per device: 1.000
Simulated mean, independent traps: 0.998
Simulated variance, independent traps: 0.996
Simulated mean, traps in 5 nm pairs: 1.000
Empty fraction, traps in 5 nm pairs: 0.545
Poisson probability of 0 traps: 0.3679
Poisson probability of 1 traps: 0.3679
Poisson probability of 2 traps: 0.1839
Poisson probability of 3 traps: 0.0613
Probability of 2 or more traps: 0.2642
Relative spread, small device: 100 %
Mean traps, 1 x 1 micrometre device: 1000
Relative spread, that device: 3.2 %
SiO2-equivalent thickness: 1.2 nm
Relative permittivity of SiO2: 3.9
Shift per interface trap: 5.57 mV
Mean shift per device: 5.57 mV
Shift per trap at depth 0.3 nm: 4.18 mV
Population considered: 1000000 devices
Extreme trap count in population: 9
Expected devices with at least that count: 1.13
Shift at extreme count, equal steps: 50.1 mV
Expected devices beyond that shift, exponential steps: 1226
Mean traps if both sides are 1 nm longer: 1.071
Assumed relative density spread: 30 %
Empty fraction with that spread: 0.3838
Stress temperature, cooler temperature: 125, 25 C
Apparent activation energy: 0.08 eV
Mean traps at cooler temperature: 0.46
Stress field: 7.0 MV/cm
Rough breakdown field: 10 MV/cm
Stress field / breakdown field: 0.70
Mean field of trapped charge: 0.0464 MV/cm
Trap field / stress field: 0.66 %
ALL CHECKS PASSED
```
